# Why Onsager's reaction field removes the Lorentz ferroelectric catastrophe in water: a program that tests the result

```python
"""
Result under test: orienting permanent dipoles by the Lorentz field gives a
false ferroelectric pole at T_L = 4 pi n mu^2 / (9 k) (rigid dipoles), because
the Lorentz field = cavity field + mean reaction field, and the reaction field
of a dipole exerts no torque on it. Onsager's theory keeps only the cavity
field as orienting field and has a finite permittivity at every T > 0.
Symbols: n number density (1/A^3), mu permanent dipole (e A), alpha
polarizability volume (A^3), a cavity radius (A) with 4 pi n a^3/3 = 1,
eps permittivity, eps_inf its value without permanent dipoles,
y = 4 pi n mu^2/(9 kT). Energies in eV, fields in V/A.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solveh_banded
from scipy.optimize import brentq
from pyscf import gto, dft, lib

lib.num_threads(1)
PI = np.pi
KB = sc.k / sc.e                                   # eV/K
COUL = sc.e / (4 * PI * sc.epsilon_0) * 1e10       # V A per elementary charge
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
DEBYE = 1e-21 / sc.c / sc.e * 1e10                 # one debye in e A
TO_UC_CM2 = sc.e * 1e6 / 1e-16                     # e/A^2 to uC/cm^2
TO_MV_CM = 100.0                                   # V/A to MV/cm


def cavity_factor(eps):
    return 3 * eps / (2 * eps + 1)


def reaction_factor(eps, a):
    return 2 * (eps - 1) / ((2 * eps + 1) * a**3)


# ---- free water molecule: dipole and polarizability by finite fields ----
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
mol = gto.M(atom=[["O", (0, 0, 0)],
                  ["H", (0, bond * np.sin(half), bond * np.cos(half))],
                  ["H", (0, -bond * np.sin(half), bond * np.cos(half))]],
            basis="aug-cc-pvdz", verbose=0)
position_integrals = mol.intor("int1e_r")
nuclear_dipole = mol.atom_charges() @ mol.atom_coords()
density_guess = None


def molecule_in_field(field):
    """Total energy and dipole vector (atomic units) in a uniform field."""
    global density_guess
    field = np.array(field, float)
    mf = dft.RKS(mol)
    mf.xc = "pbe0"
    mf.grids.level = 2
    mf.conv_tol = 1e-10
    mf.chkfile = None
    core = dft.RKS(mol).get_hcore() + np.einsum(
        "x,xij->ij", field, position_integrals)
    mf.get_hcore = lambda *args: core
    mf.kernel(dm0=density_guess)
    assert mf.converged
    density_guess = mf.make_rdm1()
    dipole = np.array(mf.dip_moment(unit="AU", verbose=0))
    return mf.e_tot - field @ nuclear_dipole, dipole


step = 0.002
_, dip0 = molecule_in_field([0, 0, 0])
e_plus, dip_plus = molecule_in_field([0, 0, step])
e_minus, dip_minus = molecule_in_field([0, 0, -step])
_, dip_x = molecule_in_field([step, 0, 0])
_, dip_y = molecule_in_field([0, step, 0])
# the dipole must equal minus the slope of the energy in the field
assert abs(-(e_plus - e_minus) / (2 * step) - dip0[2]) < 5e-4
alpha_zz = (dip_plus[2] - dip_minus[2]) / (2 * step)
alpha = (dip_x[0] / step + dip_y[1] / step + alpha_zz) / 3 * BOHR**3
mu = np.linalg.norm(dip0) * BOHR

mass_density, molar_mass = 1.00, 18.015            # g/cm^3, g/mol
n = mass_density / molar_mass * sc.N_A * 1e-24
a = (3 / (4 * PI * n)) ** (1 / 3)
T_room = 300.0
share = 4 * PI * n * alpha / 3
T_rigid = 4 * PI * n * mu**2 * COUL / (9 * KB)
T_polar = T_rigid / (1 - share)
eps_inf = (1 + 2 * share) / (1 - share)


# ---- cavity and reaction fields from Poisson's equation (radius 1) ----
def inner_field(eps, source):
    """Finite elements for potential phi(r) cos(theta); field near centre."""
    k = np.arange(-3000, 2501)
    r = np.exp(k / 500)
    width = np.diff(r)
    kappa = np.where(k[:-1] >= 0, eps, 1.0)
    stiff = kappa * np.diff(r**3) / (3 * width**2)
    mass = kappa * width / 3
    diag = np.zeros(len(r))
    diag[:-1] += stiff + 2 * mass
    diag[1:] += stiff + 2 * mass
    off = mass - stiff
    load = np.zeros(len(r) - 1)
    if source == "external":
        load[-1] = off[-1] * r[-1]                 # far potential is -r
    else:                                          # unit dipole as a shell
        shell = np.where(k == -500)[0][0]
        load[shell] = 3 / r[shell]
    band = np.zeros((2, len(load)))
    band[0, 1:] = off[:-1]
    band[1] = diag[:-1]
    phi = solveh_banded(band, load)
    probe = np.where(k == -1000)[0][0]
    return -phi[probe] / r[probe]


for eps in (2.0, 10.0, 80.0):
    cavity_num = inner_field(eps, "external")
    reaction_num = inner_field(eps, "dipole") - inner_field(1.0, "dipole")
    assert abs(cavity_num / cavity_factor(eps) - 1) < 1e-3
    assert abs(reaction_num / reaction_factor(eps, 1.0) - 1) < 1e-3
    # mean dipole per unit field is (eps - 1)/3 for cavity radius 1
    lorentz_num = cavity_num + reaction_num * (eps - 1) / 3
    assert abs(lorentz_num / ((eps + 2) / 3) - 1) < 1e-3

# ---- torque of the reaction field: lattice of polarizable points ----
axis = np.arange(-4, 5)
points = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T.astype(float)
dist = np.linalg.norm(points, axis=1)
points = points[(dist > 0) & (dist < 4.2)]


def dipole_tensor(sep):
    d = np.linalg.norm(sep, axis=-1)[..., None, None]
    return (3 * sep[..., :, None] * sep[..., None, :] / d**2 - np.eye(3)) / d**3


count = len(points)
sep = points[:, None] - points[None]
sep[np.arange(count), np.arange(count)] = 1.0
coupling = dipole_tensor(sep)
coupling[np.arange(count), np.arange(count)] = 0.0
coupling = coupling.transpose(0, 2, 1, 3).reshape(3 * count, 3 * count)
to_centre = dipole_tensor(points)
tilted = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
induced = np.linalg.solve(np.eye(3 * count) / 0.06 - coupling,
                          (to_centre @ tilted).ravel()).reshape(-1, 3)
back_field = np.einsum("kij,kj->i", to_centre, induced)
torque_following = np.linalg.norm(np.cross(tilted, back_field))
turned = np.array([3.0, 0.0, -1.0]) / np.sqrt(10)  # surroundings kept frozen
torque_frozen = np.linalg.norm(np.cross(turned, back_field))
back_along = back_field @ tilted
assert back_along > 0
assert torque_following < 1e-9 * back_along
assert torque_frozen > 0.5 * back_along


# ---- Lorentz theory: nonlinear spontaneous order at zero applied field ----
def spontaneous_field(T, pol):
    """Self-consistent Lorentz field (V/A) at E = 0; zero if disordered."""
    kT = KB * T
    c = 4 * PI * n / 3

    def excess(F):
        x = mu * F / kT
        return c * (pol * F + COUL * mu * (1 / np.tanh(x) - 1 / x)) - F
    low = 0.01 * kT / mu
    high = c * COUL * mu / (1 - c * pol)
    return brentq(excess, low, high) if excess(low) > 0 else 0.0


for pol, T_pole in ((0.0, T_rigid), (alpha, T_polar)):
    assert spontaneous_field(1.001 * T_pole, pol) == 0.0
    assert spontaneous_field(0.999 * T_pole, pol) > 0.0
F_spont = spontaneous_field(T_room, 0.0)
P_spont = 3 * F_spont / (4 * PI * COUL)


def debye_eps(T, density=n):
    x = 4 * PI * density / 3 * (alpha + mu**2 * COUL / (3 * KB * T))
    return (1 + 2 * x) / (1 - x)


# ---- Onsager theory: closed form against orientational quadrature ----
def onsager_eps(y, e_inf):
    b = e_inf + y * (e_inf + 2) ** 2
    return (b + np.sqrt(b * b + 8 * e_inf**2)) / 4


nodes, weights = np.polynomial.legendre.leggauss(60)
directions = np.array([np.sqrt(1 - nodes**2), nodes])


def mean_moment(eps, T, dipole, pol, radius, E):
    """Boltzmann mean moment; induced part relaxed at each orientation."""
    drive = np.array([[0.0], [cavity_factor(eps) * E]])
    f = COUL * reaction_factor(eps, radius)
    p = pol / COUL
    induced_part = p * (drive + f * dipole * directions) / (1 - p * f)
    total = dipole * directions + induced_part
    local = drive + f * total
    energy = (p / 2 * np.sum(local**2, axis=0) - np.sum(total * drive, axis=0)
              - f / 2 * np.sum(total**2, axis=0))
    boltz = weights * np.exp(-(energy - energy.min()) / (KB * T))
    return boltz @ total[1] / boltz.sum()


def self_consistent_eps(T, dipole, pol, radius=a):
    E = 1e-4
    return brentq(lambda e: 4 * PI * n * COUL * mean_moment(
        e, T, dipole, pol, radius, E) / E - (e - 1), 1.0, 1e4)


for T in (T_room, 700.0, T_polar):
    y_T = T_rigid / T
    assert abs(self_consistent_eps(T, mu, alpha)
               / onsager_eps(y_T, eps_inf) - 1) < 1e-4
    assert abs(self_consistent_eps(T, mu, 0.0)
               / onsager_eps(y_T, 1.0) - 1) < 1e-4
# without permanent dipoles the Lorentz result must return
assert abs(self_consistent_eps(T_room, 0.0, alpha) / eps_inf - 1) < 1e-6


# ---- let a fraction lam of the mean reaction field orient the dipoles ----
def mismatch(eps, T, lam):
    orienting = (cavity_factor(eps)
                 + lam * reaction_factor(eps, 1.0) * (eps - 1) / 3)
    return 3 * T_rigid / T * orienting - (eps - 1)


scan = np.logspace(0, 8, 4000)
pole = {}
for lam in (1.0, 0.5, 0.25):
    pole[lam] = brentq(lambda T: mismatch(1e7, T, lam), 10.0, 5000.0)
    assert abs(pole[lam] / (lam * T_rigid) - 1) < 1e-4
    assert np.all(mismatch(scan, 0.99 * lam * T_rigid, lam) > 0)
    assert np.any(mismatch(scan, 1.01 * lam * T_rigid, lam) < 0)
eps_1K = brentq(lambda e: mismatch(e, 1.0, 0.0), 1.0, 1e8)
assert abs(eps_1K / onsager_eps(T_rigid, 1.0) - 1) < 1e-8

# ---- steam: both theories must agree when dilute ----
T_steam = 400.0
n_steam = sc.atm / (sc.k * T_steam) * 1e-30
share_steam = 4 * PI * n_steam * alpha / 3
y_steam = 4 * PI * n_steam * mu**2 * COUL / (9 * KB * T_steam)
steam_debye = debye_eps(T_steam, n_steam) - 1
steam_onsager = onsager_eps(
    y_steam, (1 + 2 * share_steam) / (1 - share_steam)) - 1
assert abs(steam_debye / steam_onsager - 1) < 1e-4

# ---- size of neglected effects ----
y = T_rigid / T_room
eps_rigid = onsager_eps(y, 1.0)
eps_water = onsager_eps(y, eps_inf)
eps_rough = 80.0                                   # rough measured size
g_needed = ((eps_rough - eps_inf) * (2 * eps_rough + eps_inf)
            / (eps_rough * (eps_inf + 2) ** 2) / y)
eps_small_cavity = self_consistent_eps(T_room, mu, alpha, 0.95 * a)
E_high = 1.0 / TO_MV_CM
weak = mean_moment(eps_water, T_room, mu, alpha, a, 1e-4) / 1e-4
strong = mean_moment(eps_water, T_room, mu, alpha, a, E_high) / E_high
masses = mol.atom_mass_list()
xyz = mol.atom_coords() * BOHR
xyz = xyz - masses @ xyz / masses.sum()
inertia = sum(m * (v @ v * np.eye(3) - np.outer(v, v))
              for m, v in zip(masses, xyz))
I_min = np.linalg.eigvalsh(inertia)[0] * sc.atomic_mass * 1e-20
rot_quantum = sc.hbar**2 / (2 * I_min) / sc.e

print(f"O-H length {bond:.2f} A, H-O-H angle {angle:.1f} deg")
print(f"dipole, PBE0/aug-cc-pVDZ: {mu:.4f} e A = {mu / DEBYE:.3f} D")
print(f"mean polarizability volume: {alpha:.3f} A^3")
print(f"mass density {mass_density:.2f} g/cm^3, molar mass {molar_mass} g/mol")
print(f"number density: {n:.5f} 1/A^3")
print(f"cavity radius: {a:.3f} A")
print(f"e^2/(4 pi eps0): {COUL:.4f} eV A")
print(f"kT at {T_room:.0f} K: {KB * T_room:.5f} eV")
print(f"Lorentz pole, rigid: {KB * T_rigid:.4f} eV = {T_rigid:.0f} K")
print(f"4 pi n alpha/3: {share:.4f}")
print(f"Lorentz pole, polarizable: {KB * T_polar:.4f} eV = {T_polar:.0f} K")
print(f"y at 300 K: {y:.3f}")
print(f"spurious P at 300 K, rigid: {P_spont * TO_UC_CM2:.2f} uC/cm^2")
print(f"fraction of full alignment: {P_spont / (n * mu):.3f}")
print(f"its Lorentz field: {F_spont * TO_MV_CM:.1f} MV/cm")
for e in (2.0, 10.0, 80.0):
    print(f"eps {e:.0f}: cavity {cavity_factor(e):.3f} E, mean reaction "
          f"{reaction_factor(e, 1.0) * (e - 1) / 3:.3f} E, "
          f"Lorentz {(e + 2) / 3:.3f} E")
print(f"lattice: {count} points, reaction field {back_along:.4f} (model units)")
print(f"torque/reaction field, following: {torque_following / back_along:.1e}")
print(f"torque/reaction field, frozen: {torque_frozen / back_along:.3f}")
for lam, T in pole.items():
    print(f"reaction fraction {lam:.2f} orienting: pole at {T:.1f} K")
print(f"reaction fraction 0: rigid eps at 1 K (formal) = {eps_1K:.0f}")
print(f"eps_inf: {eps_inf:.3f}")
for T in (3000.0, 2000.0, 1600.0, 1000.0, 300.0):
    print(f"T {T:.0f} K: Lorentz eps {debye_eps(T):.2f}, "
          f"Onsager eps {onsager_eps(T_rigid / T, eps_inf):.2f}")
print(f"Onsager eps at polarizable Lorentz pole: "
      f"{onsager_eps(T_rigid / T_polar, eps_inf):.2f}")
print(f"Onsager eps at 300 K, rigid: {eps_rigid:.2f}")
print(f"steam, 1 atm, {T_steam:.0f} K: y = {y_steam:.3e}")
print(f"steam eps-1: Lorentz {steam_debye:.6f}, Onsager {steam_onsager:.6f}")
print(f"correlation factor needed for rough eps {eps_rough:.0f}: {g_needed:.2f}")
print(f"Onsager eps at 300 K, cavity radius 5% smaller: {eps_small_cavity:.2f}")
print(f"moment change by saturation at 1 MV/cm: {100 * (strong / weak - 1):.3f} %")
print(f"largest rotational constant: {rot_quantum:.5f} eV")
print(f"rotational constant / kT at 300 K: {rot_quantum / (KB * T_room):.3f}")
print("verified")
```

It prints:

```
O-H length 0.96 A, H-O-H angle 104.5 deg
dipole, PBE0/aug-cc-pVDZ: 0.3887 e A = 1.867 D
mean polarizability volume: 1.365 A^3
mass density 1.00 g/cm^3, molar mass 18.015 g/mol
number density: 0.03343 1/A^3
cavity radius: 1.926 A
e^2/(4 pi eps0): 14.3996 eV A
kT at 300 K: 0.02585 eV
Lorentz pole, rigid: 0.1016 eV = 1179 K
4 pi n alpha/3: 0.1911
Lorentz pole, polarizable: 0.1256 eV = 1457 K
y at 300 K: 3.929
spurious P at 300 K, rigid: 18.87 uC/cm^2
fraction of full alignment: 0.906
its Lorentz field: 71.0 MV/cm
eps 2: cavity 1.200 E, mean reaction 0.133 E, Lorentz 1.333 E
eps 10: cavity 1.429 E, mean reaction 2.571 E, Lorentz 4.000 E
eps 80: cavity 1.491 E, mean reaction 25.843 E, Lorentz 27.333 E
lattice: 304 points, reaction field 0.9142 (model units)
torque/reaction field, following: 4.6e-16
torque/reaction field, frozen: 1.000
reaction fraction 1.00 orienting: pole at 1178.7 K
reaction fraction 0.50 orienting: pole at 589.3 K
reaction fraction 0.25 orienting: pole at 294.7 K
reaction fraction 0: rigid eps at 1 K (formal) = 5305
eps_inf: 1.709
T 3000 K: Lorentz eps 5.21, Onsager eps 3.93
T 2000 K: Lorentz eps 11.66, Onsager eps 5.19
T 1600 K: Lorentz eps 39.53, Onsager eps 6.16
T 1000 K: Lorentz eps -10.11, Onsager eps 9.12
T 300 K: Lorentz eps -2.96, Onsager eps 27.93
Onsager eps at polarizable Lorentz pole: 6.64
Onsager eps at 300 K, rigid: 18.21
steam, 1 atm, 400 K: y = 1.617e-03
steam eps-1: Lorentz 0.005175, Onsager 0.005175
correlation factor needed for rough eps 80: 2.93
Onsager eps at 300 K, cavity radius 5% smaller: 30.08
moment change by saturation at 1 MV/cm: -0.466 %
largest rotational constant: 0.00340 eV
rotational constant / kT at 300 K: 0.132
verified
```
